Office hours: series resistance and leakage in a C–V profile of p-GaN

THE PROBLEM

Lecturer: A rectifying metal contact sits on a uniformly doped p-GaN layer, with the c axis normal to the surface. The current returns through a poor ohmic contact. Model the sample as a depletion capacitance C in parallel with a leakage conductance G, and put both in series with a resistance r that does not depend on bias. A bridge in parallel mode applies a small signal exp(iωt), measures the terminal admittance Ym = Gm + iωCm, and reports Cm. A profiling program then treats Cm as the depletion capacitance. Which depth and which acceptor density does it report when G = 0?

Student: I need numbers.

Lecturer: The frequency is 1 MHz, the contact area A is 0.001 cm², and the reverse bias V, counted positive, is 1 V. The relative permittivity along c is 10.4 at 300 K (compiled value, Ioffe Institute), and ε denotes it times ε₀. The rest are assumed parameters of a model diode: a net acceptor density N of 2 × 10¹⁷ cm⁻³, a zero-bias band bending ψ₀ of 2 V, and a resistance r of 1500 Ω. Take a sharp depletion edge that follows the signal, with all net acceptors ionised and no free holes inside the depleted layer.

WRONG ATTEMPT: the conclusion of these four lines is false

Student: Here is my solution.

(1) The depletion width is W = √(2ε(ψ₀ + V)/(qN)) = 131 nm, so C = εA/W = 70.1 pF.

(2) With G = 0 the impedance is Z = r + 1/(iωC) = r − i/(ωC).

(3) The bridge finds its capacitance from −Im Z = 1/(ωCm), so Cm = C.

(4) The resistance has dropped out. The program reports the true depth, 131 nm, and the true density, 2 × 10¹⁷ cm⁻³.

THE SYMPTOM

Lecturer: Test line 4 against the size of the admittance. In parallel mode ωCm is the imaginary part of Ym. Can it be larger than |Ym|?

Student: No. A component of a complex number cannot exceed its magnitude.

Lecturer: Your line 2 gives |Ym| = 1/|Z| = ωC/√(1 + (ωrC)²), which is 3.68 × 10⁻⁴ Ω⁻¹. Your line 3 says that the imaginary part is ωC, which is 4.41 × 10⁻⁴ Ω⁻¹.

Student: So my component is larger than the whole. But line 2 is correct, and a series resistance really does add only to the real part of the impedance.

Lecturer: Both statements are true. The contradiction comes from what you did next.

THE FAULTY LINE

Lecturer: Line 3 is the faulty one. It uses the definition of a series-mode reading, Cs = −1/(ω Im Z). The bridge in the problem reports the parallel-mode value, Cm = Im(1/Z)/ω.

Student: It is the same sample and the same measured current. Why should the two readings differ?

Lecturer: Because taking the reciprocal mixes the two parts of Z. We have Im(1/Z) = −Im Z/|Z|², and |Z|² contains r². The two capacitances agree when Re Z = 0, and here Re Z = r.

THE MENDED DERIVATION

Student: Then let me keep G and invert properly. The junction has admittance G + iωC, so

Ym = (G + iωC)/(1 + rG + iωrC).

I multiply above and below by 1 + rG − iωrC. The imaginary part of the numerator is ωC(1 + rG) − ωrCG = ωC. Therefore

Cm = C/[(1 + rG)² + (ωrC)²].

Lecturer: Good. Now set G = 0 and write d = ωrC. What happens to the depth?

Student: Cm = C/(1 + d²). The program computes εA/Cm, so the apparent depth is

Wm = W(1 + d²).

For the density it needs a slope. Where does that formula come from?

Lecturer: From charge balance at the depletion edge. A bias step dV moves the edge by dW and uncovers the charge qNA dW = C dV. With C = εA/W this gives dW/dV = ε/(qNW), and so

d(1/C²)/dV = [2W/(ε²A²)] dW/dV = 2/(qεA²N).

The program inserts the slope of 1/Cm² and solves for the density.

Student: Then I expect no harm to the density. The resistance adds an offset to 1/C², and a constant offset has no slope.

Lecturer: Expand it and see whether the offset is constant.

Student: With u = 1/C² and b = ω²r², we have d² = b/u, and

1/Cm² = u(1 + b/u)² = u + 2b + b²/u.

The offset is 2b + b²/u = ω²r²(2 + d²). The first term is constant. The second depends on C, and so on bias.

Lecturer: And the slope?

Student: Differentiating with respect to u gives 1 − b²/u² = 1 − d⁴. The program's slope is the true slope times this factor, and the density is inversely proportional to the slope:

Nm = N/(1 − d⁴).

For d < 1 the density comes out too high. At d = 1 the slope vanishes, and for d > 1 it has the wrong sign.

THE SIZE OF THE ERROR

Lecturer: Put in the model diode at 1 V.

Student: d = 0.661. The bridge reads 48.8 pF instead of 70.1 pF. The apparent depth is 189 nm, too large by 43.7 %. The apparent density is 2.47 × 10¹⁷ cm⁻³, too high by 23.6 %. My first answer had put both errors at zero.

Lecturer: Now repeat it at other biases. The layer is uniform, so a faithful profile would be flat.

Student: I get this:

Reverse bias 0 V: d = 0.809, Wm = 177 nm, Nm/N = 1.75
Reverse bias 1 V: d = 0.661, Wm = 189 nm, Nm/N = 1.24
Reverse bias 4 V: d = 0.467, Wm = 226 nm, Nm/N = 1.05

The apparent density falls with depth, although the doping is constant. C shrinks as the bias grows, d shrinks with it, and Nm approaches N.

Lecturer: So the resistance has produced a false doping gradient. There is a further trace in the intercept. Draw the tangent to 1/Cm² at 1 V and extend it to zero. What zero-bias band bending would you read off?

Student: For uniform doping u is proportional to ψ₀ + V. The tangent therefore reaches zero at a distance (ψ₀ + V)(1 + d²)²/(1 − d⁴) below the bias point, which simplifies to (ψ₀ + V)(1 + d²)/(1 − d²). Subtracting V leaves an apparent ψ₀ of 6.65 V.

Lecturer: The compiled band gap of GaN is 3.44 eV at 300 K (Wing 2021). Suppose the Fermi level lies inside the gap both at the metal interface and in the neutral layer. Then qψ₀ must be smaller than the gap.

Student: And the intercept breaks that bound. So I could have caught the error from the plot as well.

LEAKAGE

Student: I still have an objection. If the series-mode reading is free of r, I can switch the bridge to series mode and forget all this.

Lecturer: With G = 0 you can, since then Cs = C. Work out Cs with leakage.

Student: The junction impedance is 1/(G + iωC), with imaginary part −ωC/(G² + ω²C²). So

Cs = C[1 + (G/(ωC))²].

The resistance is gone, but the leakage has come in.

Lecturer: Give the model diode an assumed leakage resistance 1/G of 25000 Ω, independent of bias. It carries a direct current, which also flows through r, so the junction receives V/(1 + rG) of the applied bias V. At 1 MHz and 1 V the series-mode reading is then too high by 0.809 %.

Student: I can live with that. And if I prefer parallel mode, I lower the frequency to 100 kHz. That makes d ten times smaller, and the density error goes as d⁴.

Lecturer: That argument holds for G = 0. With leakage, put k = 1 + rG and repeat the two steps.

Student: Now 1/Cm² = u(k² + b/u)², whose derivative with respect to u is k⁴ − b²/u². The program differentiates with respect to the applied bias V, while u follows the junction bias V/k, and this divides the slope by k. So

Wm = W(k² + d²) and Nm = kN/(k⁴ − d⁴),

with W and d taken at the junction bias V/k.

The factor k does not contain the frequency.

Lecturer: Here k = 1.06. What does the program report at the two frequencies?

Student: At 1 MHz, Nm/N = 0.996. At 100 kHz, Nm/N = 0.840. The density is now too low in both cases, and lowering the frequency has made it worse!

Lecturer: The two errors have opposite signs. The d⁴ term raises the apparent density, and k lowers it, since k/k⁴ = 1/k³ is below 1. At the higher frequency they partly cancel, while the depth error remains: Wm/W = 1.57.

Student: And series mode at 100 kHz?

Lecturer: There the ratio G/(ωC) is ten times larger, and the reading is too high by 80.9 %.

RECOVERING C

Student: Then what should I do with parallel-mode data that I already have?

Lecturer: Use Gm as well as Cm. Start with G = 0.

Student: The real part of Ym is Gm = ω²rC²/(1 + d²). Dividing by ωCm gives Gm/(ωCm) = ωrC = d. So the data contain d, and

C = Cm[1 + (Gm/(ωCm))²].

I do not even need to know r.

Lecturer: That formula is the conversion from a parallel-mode to a series-mode reading. It returns C because G = 0. With leakage it returns Cs, so you need r separately. Subtract r from the measured impedance and invert:

1/(1/Ym − r) = G + iωC.

Student: And where do I get r?

Lecturer: In this circuit Re(1/Ym) = r + G/(G² + ω²C²), which tends to r as the frequency grows. Once r is known, the real part of the corrected admittance is G, and the imaginary part divided by ω is C. The depth formula then returns W, and the slope formula returns N when the slope is taken against the junction bias V/(1 + rG).